Film thickness from the photoelectron intensity ratio of overlayer and substrate, part 1

(Sections cited here and not found follow in the second part.)

## First half: from one buried plane to the film thickness

### What a linear reading does

A film gives a photoelectron line 2.50 times as strong as the line of the substrate beneath it. The electrons are collected at 45° from the surface normal. For a very thick film and a bare substrate the same ratio would be 0.509, and electrons of either line are attenuated in the film over about 20 Å of path. How thick is the film?

Suppose the film signal is taken as proportional to thickness and the substrate signal as undimmed. The answer is then 69.5 Å. When the attenuation of both lines is included, the same numbers give 25.1 Å. The error passes into every quantity that is divided by thickness. Mean film stress, for example, is the force per unit width carried by the film divided by its thickness, so the linear reading would make the stress too small by a factor 69.5/25.1, about 2.8.

The linear reading fails because thickness acts twice. A thicker film adds emitters, but the deeper ones contribute less, and it also dims the substrate. The simplest case that contains the dimming is a single emitting plane under a film, viewed along the normal.

### One buried plane

The intensity of a line means the area of its no-loss peak. An electron that loses energy on its way out leaves the peak and is counted as lost. In atomic units, such losses can be represented by adding −iW to the potential energy, with W > 0. For motion along a coordinate s,

i ∂ψ/∂t = −½ ψ″ + (V − iW)ψ.

Here V is real and a prime means d/ds. Let ρ = |ψ|². Its rate of change is

∂ρ/∂t = 2 Re(ψ* ∂ψ/∂t)
= 2 Re[(i/2)ψ*ψ″ − iVρ − Wρ]
= −Im(ψ*ψ″) − 2Wρ.

The V term drops out because iVρ is purely imaginary. The current is j = Im(ψ*ψ′), and its derivative is j′ = Im(|ψ′|² + ψ*ψ″) = Im(ψ*ψ″). In a steady state ∂ρ/∂t = 0, so

dj/ds = −2Wρ.

For constant V, take the damped wave ψ = exp[i(k + iκ)s], with k and κ real and positive. Its current is j = kρ. Substituting ρ = j/k gives

dj/ds = −j/λ, λ = k/(2W), (1)

and therefore j(s) = j(0) exp(−s/λ). The length λ is the attenuation length. Equation (1) says that the probability of loss per unit path is constant, 1/λ.

The wavenumber follows from ½(k + iκ)² = E + iW, where E is the kinetic energy inside the solid. The real part gives k² − κ² = 2E and the imaginary part gives kκ = W. When W is much smaller than E, κ is much smaller than k, and k ≈ √(2E). As W → 0, λ grows without limit and nothing is lost, as it should be.

A plane at depth d, viewed along the normal, therefore has its intensity multiplied by exp(−d/λ). If the exit direction makes an angle θ with the normal, a straight path from depth z to the surface has length z/cosθ. The survival probability becomes

P(z) = exp[−z/(λ cosθ)] = exp(−z/L), L = λ cosθ. (2)

L is the attenuation length measured along the depth. At θ = 0 it equals λ. Towards grazing exit it shrinks to zero, and in this straight-line model only the outermost material contributes.

### A film instead of a plane

Now let the whole film emit. It is flat, closed and uniform, with thickness d. The X-ray flux is taken as the same at all depths, and one exit angle is collected. Let A_f be the film signal per unit depth before attenuation. It contains the number density of emitters, the emission per atom towards the analyser, the X-ray flux and the response of the instrument. Adding the contributions of all depths,

I_f = A_f ∫₀^d exp(−z/L) dz = A_f L[1 − exp(−d/L)].

For a very thick film the exponential vanishes, leaving I_f∞ = A_f L. Hence

I_f = I_f∞[1 − exp(−d/L)]. (3)

Two limits test this expression. For d much smaller than L, exp(−d/L) ≈ 1 − d/L and I_f ≈ A_f d, which counts every emitter at full strength. For d much larger than L the signal saturates and no longer carries information about thickness.

### The substrate below it

A substrate electron starts at depth z > d. It crosses z − d of substrate and then the whole film. Let its attenuation length be λ_s in the substrate, with L_s = λ_s cosθ. In the film, let it be the same λ that applies to the film's own photoelectrons. This equality is the central assumption. It compares two groups of electrons in one material, the film. It does not require λ_s = λ.

With A_s the substrate signal per unit depth,

I_s = A_s ∫_d^∞ exp(−d/L) exp[−(z − d)/L_s] dz.

The first exponential does not depend on z and comes out of the integral. Setting y = z − d leaves

I_s = exp(−d/L) A_s ∫₀^∞ exp(−y/L_s) dy = exp(−d/L) A_s L_s.

A bare substrate has d = 0, so I_s∞ = A_s L_s and

I_s = I_s∞ exp(−d/L). (4)

All that happens inside the substrate is contained in I_s∞. The film multiplies that signal by one factor, whatever the value of λ_s.

Adding the normalised forms of (3) and (4) gives

I_f/I_f∞ + I_s/I_s∞ = 1. (5)

With equal attenuation lengths in the film, what the substrate loses as a fraction of its bare signal, the film gains as a fraction of its saturated signal.

### The ratio and its inversion

Define the measured ratio and the reference ratio as

R = I_f/I_s, R0 = I_f∞/I_s∞.

Both refer to the same exit angle and instrument settings. Dividing (3) by (4),

R/R0 = [1 − exp(−d/L)]/exp(−d/L) = exp(d/L) − 1. (6)

Add 1 to both sides, take the natural logarithm and multiply by L = λ cosθ:

d = λ cosθ ln(1 + R/R0). (7)

The right side of (6) rises steadily with d, so each non-negative R/R0 belongs to one thickness. The 1 in the logarithm is the 1 in (5): dividing (5) by I_s/I_s∞ gives R/R0 + 1 = exp(d/L).

For R much smaller than R0, ln(1 + R/R0) ≈ R/R0, and

d ≈ L R/R0. (8)

This is the linear reading of the opening, and it belongs to films much thinner than L. For R much larger than R0, d ≈ L ln(R/R0). Each further multiplication of R by e then adds one L to the thickness.

The ratio has a practical advantage over the substrate signal alone. Equation (4) by itself would give d = L ln(I_s∞/I_s), but the X-ray flux and sample position would have to be the same for the bare and the covered substrate. In R a factor common to both lines cancels. The same care returns if R0 is measured on two separate reference samples, because their absolute intensities must then be comparable.

### A contamination layer, and atomic planes

Let a layer of thickness c cover the film, as adsorbed carbon does after exposure to air. If both lines have the attenuation length λ_c in this layer, both are multiplied by exp[−c/(λ_c cosθ)]. The factor cancels in R, and (7) still gives the thickness of the film without the contamination. The cancellation requires equal attenuation in the extra layer too. Relation (5) does not survive, because both of its terms are reduced.

The integrals treated matter as continuous, although a film a few angstroms thick consists of a few planes. Let N film planes lie at depths 0, a, 2a, …, (N − 1)a, and let the first substrate plane lie at depth Na. Write q = exp(−a/L). The film signal is proportional to the geometric sum

1 + q + … + q^(N−1) = (1 − q^N)/(1 − q).

For a thick film the sum is 1/(1 − q), so I_f/I_f∞ = 1 − q^N. Every substrate plane lies deeper by Na than in the bare reference, so I_s/I_s∞ = q^N. The ratio is

R/R0 = q^(−N) − 1 = exp(Na/L) − 1.

This is (6) with d = Na. The formula therefore holds down to a single plane, N = 1, provided that R0 belongs to the same layered solids and that the gap between the last film plane and the first substrate plane is a, attenuated as film. A different gap changes the reading: with a = 3.5 Å, L = 14.14 Å and a gap of 2.3 Å, one plane reads 3.25 Å.

### The reference ratio from densities

If no reference samples are at hand, R0 can be estimated. From the two saturated signals,

R0 = A_f L/(A_s L_s) = A_f λ/(A_s λ_s),

where cosθ has cancelled. Suppose both lines come from the same core level of the same element, with equal emission per atom and equal instrument response. Then A_f/A_s is the ratio of the number densities n_f and n_s of that element:

R0 = n_f λ/(n_s λ_s). (9)

Here λ_s does matter, because it sets how much of the bare substrate is seen. It cancels from (7) once R0 is known, but not from an estimate of R0. The estimate assumes that the same share of the emission per atom reaches the no-loss peak in both materials, and this can fail. For SiO2 on Si, (9) gives about 0.5, while measured values lie near 0.9. A measured R0 is to be preferred.

### TiO2 on titanium

Titanium dioxide on titanium suits the equal-length assumption. The Ti 2p level gives a pair of lines, split by spin–orbit coupling, from the oxide and another pair from the metal, shifted by a few eV. Each pair is counted here as one line. The pairs overlap, so in a measured spectrum their areas must be separated by fitting. Rough binding energies of the stronger member are 459 eV in the oxide and 454 eV in the metal. With Al Kα photons of about 1487 eV, and with the work function of a few eV left out, the kinetic energies are 1028 and 1033 eV.

The other material inputs are also rough typical values: λ = 20 Å in the oxide, λ_s = 22 Å in the metal, and mass densities of 4.2 and 4.5 g/cm³. The molar masses per titanium atom are 79.9 and 47.9 g/mol. Multiplying density by Avogadro's number, dividing by molar mass and converting cm³ to Å³ gives

n_f = 4.2 × 0.6022/79.9 = 0.03166 Å⁻³,
n_s = 4.5 × 0.6022/47.9 = 0.05658 Å⁻³.

Equation (9) then gives

R0 = (0.03166 × 20)/(0.05658 × 22) = 0.5087.

The ratio R = 2.50 at θ = 45° is a chosen input and not a measurement. The remaining steps are

R/R0 = 2.50/0.5087 = 4.915,
ln(1 + 4.915) = 1.7775,
L = 20 Å × 0.7071 = 14.14 Å,
d = 14.14 Å × 1.7775 = 25.1 Å = 2.51 nm.

The rough inputs do not justify the last digit as a statement about a real film. It is kept so that small corrections can be compared. The linear form (8) gives 14.14 × 4.915 = 69.5 Å, and it fails because R/R0 is not small.

The film passes the fraction exp(−1.7775) = 0.169 of the bare substrate signal. At this angle the fraction would fall to 1% at a thickness L ln 100 = 65 Å. Whether a line that weak can still be measured depends on the background and the counting time.

The size of W can be found as well. Allow a rough 15 eV for the gain in kinetic energy inside the solid, called the inner potential. The energy inside is then 1043 eV, which gives k = 8.76 in atomic units. With λ converted to bohr, W = k/(2λ) corresponds to 3.15 eV. This is far below 1043 eV, as the approximation k ≈ √(2E) requires.

### Turning the sample

Equation (6) predicts how the same film should look at other angles:

R(θ) = R0{exp[d/(λ cosθ)] − 1}. (10)

With d/λ = 1.257, this gives R = 1.28 at 0° and R = 5.77 at 60°. The chosen value at 45° lies between them. The film signal gains on the substrate signal as exit becomes more oblique.

The pair 0° and 60° has a useful property. Since cos 60° = ½, put Y = exp(d/λ). Then

R(60°)/R(0°) = (Y² − 1)/(Y − 1) = Y + 1,

and so

d = λ ln[R(60°)/R(0°) − 1]. (11)

R0 has disappeared. For the example, 5.774/1.279 = 4.514, and 20 Å × ln 3.514 returns 25.1 Å. In the thin limit Y → 1 and the ratio tends to 2 for every film, so this route loses its power there. Equation (10) shows why: for small d it becomes R ≈ R0 d/(λ cosθ), and the angular dependence no longer separates d from R0. Where the angular dependence does separate them, it gives d/λ and not d itself. The length scale must come from λ. Equation (11) also needs a uniform film and the same λ and R0 at both angles. Elastic scattering, treated in the second half, makes the effective length depend on angle. In the model used there the ratio is 4.54, and (11) with the 45° effective length of 17.7 Å would read 22.4 Å for the 25.1 Å film. A ratio below 2, as the island film of the second half gives, has no uniform-film solution.

For a uniform film in which both lines have the same attenuation length, the thickness follows from R, R0, λ and θ through (7), which gives 25.1 Å for the TiO2 example. What remains is to find how far errors in the inputs and departures from the model's assumptions shift that reading.

Numbers in the example were calculated in double precision.
